# Why one atomic layer deposition cycle does not add one alumina monolayer

An alumina film 10 nm thick is to be grown by atomic layer deposition, and someone has to enter the number of cycles. If each cycle added one monolayer of oxide, about 33 cycles would do. At a growth of 0.10 nm per cycle, steady from the first cycle on, those 33 cycles leave a film of 3.3 nm, and the correct number is 100. If the film is the insulator of a parallel-plate capacitor, its capacitance per area at fixed permittivity comes out about three times too large. The decision hangs on how much oxide one cycle adds, measured against what a layer of oxide contains.

## The belief and its appeal

The belief is that one complete cycle adds one monolayer. It rests on something true. In the first half of a cycle the surface is exposed to a metal precursor, here trimethylaluminium, Al(CH₃)₃. The precursor reacts with surface hydroxyl groups, OH, until no further reaction is possible. In an ideal process a longer exposure then adds nothing. After a purge, water vapour or an oxygen plasma removes the remaining methyl groups and restores the hydroxyls, and the next cycle can begin.

A process that stops by itself suggests a layer that is full. The name of the method suggests the same, and so does the comparison with a gas that adsorbs until every site is taken. But what is full at the end of the precursor exposure is a surface crowded with methyl groups, or one that has run out of accessible hydroxyls. Neither condition says that the aluminium atoms stand as densely as they do in the finished oxide. That has to be settled by counting.

## What a layer means in an amorphous film

Alumina grown near 200 °C is usually amorphous. It has no crystal planes to serve as layers, so the word needs a definition. Take as formula unit AlO₁.₅, half of Al₂O₃, which contains one aluminium atom. Counting units is then the same as counting aluminium atoms. The film is assumed to be dense and stoichiometric, with mass density $\rho$.

Let $M$ be the molar mass of AlO₁.₅ and $N_A$ the Avogadro constant. One unit has mass $M/N_A$. Since volume is mass divided by density, the volume per unit is

$$v=\frac{M}{\rho N_A},$$

and the number of units per volume is $n=1/v$. The mean layer thickness $t$ is defined as the edge of a cube of volume $v$:

$$t=v^{1/3}=\left(\frac{M}{\rho N_A}\right)^{1/3}.$$

A slab of thickness $t$ holds $nt$ units per area. Because $t=n^{-1/3}$, this is

$$nt=n\,n^{-1/3}=n^{2/3}.$$

These relations contain only counts, masses and lengths, so they hold in any consistent units, atomic units included. The numbers below are in process units.

With atomic masses of 26.982 g/mol for aluminium and 15.999 g/mol for oxygen,

$$M=26.982+1.5\times15.999=50.98\ \text{g/mol}.$$

For $\rho=3.0$ g/cm³, and with 1 cm³ equal to $10^{21}$ nm³,

$$v=\frac{50.98}{3.0\times6.022\times10^{23}}\times10^{21}\ \text{nm}^3=0.02822\ \text{nm}^3.$$

The cube root gives $t=0.304$ nm, or 3.04 angstrom. The number density is $n=35.44$ nm⁻³, and one mean layer holds $n^{2/3}=10.79$ aluminium atoms per nm².

## The fraction added by one cycle

Let $g$ be the growth per cycle, taken as the slope of thickness against cycle number once growth is steady. The slope matters because the first cycles on a foreign substrate may add more or less than later ones. If the thickness after $k$ cycles is $d_0+gk$, with $d_0$ an offset left by the start, then dividing the total thickness by $k$ gives $g+d_0/k$. The error $d_0/k$ fades in a thick film but can matter in a thin one.

In steady growth one cycle adds a slab of mean thickness $g$, which contains

$$N=ng$$

aluminium atoms per area. The fraction of a mean layer is this number divided by the content of a full layer:

$$\theta=\frac{N}{nt}=\frac{ng}{nt}=\frac{g}{t}.$$

The density $n$ cancels because the same material fills both slabs. For $g=0.10$ nm,

$$\theta=\frac{0.10}{0.30445}=0.328.$$

One cycle therefore adds about one third of a mean layer. In atoms, it adds $35.44\times0.10=3.54$ aluminium atoms per nm², against the 10.79 of a full layer. A growth of 0.10 nm is an average over the surface. It does not describe a continuous sheet 0.10 nm thick, which would be thinner than the mean layer of the oxide itself.

The same comparison can be made by weighing. The mass gained per area in a complete cycle is $\rho g$. With $g=1.0\times10^{-8}$ cm,

$$\rho g=3.0\times1.0\times10^{-8}\ \text{g/cm}^2=30\ \text{ng/cm}^2,$$

whereas a full mean layer weighs $\rho t=91.3$ ng/cm². A microbalance that follows the growth should be read over complete cycles, since after the precursor exposure alone the surface can carry methyl groups that will later leave, and it still lacks the oxygen that the oxidant will bring. The reading at that point can therefore lie above or below the gain of the full cycle.

The two kinds of measurement respond differently to an uncertain density. If the thickness gain $g$ is what has been measured, then

$$\theta=\frac{g}{t}=g\left(\frac{\rho N_A}{M}\right)^{1/3},$$

which rises as $\rho^{1/3}$. If instead the mass gain $\mu=\rho g$ has been measured, substituting $g=\mu/\rho$ gives

$$\theta=\frac{\mu}{\rho t}=\frac{\mu}{\rho^{2/3}}\left(\frac{N_A}{M}\right)^{1/3},$$

which falls as $\rho^{-2/3}$. A denser material has thinner layers, but each of them weighs more. It must therefore be said which quantity is held fixed when the density is varied.

## Does the answer depend on the cube?

The cube is a convention, and a different picture of a layer changes the number. Suppose the units are arranged in parallel planes a distance $d$ apart. Each plane accounts for a slab of thickness $d$, so it holds $nd$ units per area, and the fraction added per cycle becomes $ng/(nd)=g/d$.

Consider first a face-centred cubic arrangement of units. Its cubic cell has edge $a$ and contains four units, so $a^3=4v$. The close-packed planes are separated by $a/\sqrt3$, hence

$$d_{\text{fcc}}=\frac{(4v)^{1/3}}{\sqrt3}=\frac{4^{1/3}}{\sqrt3}\,t=0.279\ \text{nm}.$$

A body-centred cubic cell contains two units, so $a^3=2v$. Its densest planes are separated by $a/\sqrt2$, hence

$$d_{\text{bcc}}=\frac{(2v)^{1/3}}{\sqrt2}=\frac{2^{1/3}}{\sqrt2}\,t=0.271\ \text{nm}.$$

The fractions for $g=0.10$ nm are 0.358 and 0.369. These are model packings of whole formula units, not crystal structures of alumina. They show that replacing the cube by other compact layers moves the result from 0.33 to at most 0.37 among the three cases. A sparsely occupied plane of a real crystal is another matter. It can have a much smaller $d$, and the fraction must then be worked out for that plane. In sapphire, one aluminium plane normal to the $c$ axis holds 5.1 atoms per nm², so the 3.54 added per cycle are about 0.7 of it; these planes come in close pairs, and a pair gives 0.35. The choice of unit matters too: a cube holding Al₂O₃ instead of AlO₁.₅ gives 0.26, and a cube holding one atom of either kind gives 0.45.

## Why the surface saturates early

The count shows that a cycle falls short of a layer. The precursor's ligands show why saturation and a full oxide layer are different things.

Each trimethylaluminium molecule brings three methyl groups. Suppose that during the precursor exposure a methyl can leave in one way, by taking the hydrogen of a surface OH and departing as methane, and that otherwise it stays on the surface. Suppose also that the preceding oxidant step left no methyls behind. Let $h$ be the number of hydroxyls consumed per area and $m$ the number of methyls left per area. For $N$ aluminium atoms added per area, the methyls balance as

$$3N=h+m.$$

When the oxidant is water, the other half of the cycle is consistent with this. To make AlO₁.₅, the $N$ aluminium atoms need $1.5N$ oxygen atoms, brought by $1.5N$ water molecules with $3N$ hydrogen atoms. Of these, $m$ leave with the remaining methyls as methane. The other $3N-m=h$ replace the hydroxyls that were consumed, and the surface is ready to repeat the cycle. An oxygen plasma burns the methyls and has different products, but in steady growth it too must restore the hydroxyls. The balance for the precursor exposure is unchanged.

Neither $h$ nor $m$ can grow without limit. The surface offers at most $h_{\max}$ hydroxyls, and at most $m_{\max}$ methyls fit on it. Therefore

$$N\le\frac{h_{\max}+m_{\max}}{3}.$$

The counting permits equality. A molecule that reacts with three hydroxyls leaves no methyl, while one that binds without using a hydroxyl leaves three. A suitable mixture of the two uses up both allowances. Whether the real surface can arrange this is a question of chemistry, so the expression is a ceiling and not a prediction of $N$.

For the packing limit, treat methyls on a flat surface as discs of diameter $D$. In hexagonal packing each disc occupies a rhombus with sides $D$ and an angle of 60°, whose area is $D^2\sin60^\circ=\sqrt3D^2/2$. Thus

$$m_{\max}=\frac{2}{\sqrt3D^2}.$$

With the rough value $D=0.40$ nm, $m_{\max}=7.22$ nm⁻². Take 4 to 9 OH per nm² as a rough range of hydroxyl coverage. At the upper end,

$$N\le\frac{9+7.22}{3}=5.41\ \text{nm}^{-2}.$$

Dividing by $n$ turns this into a growth ceiling of 0.153 nm per cycle, half of a mean layer. At the lower end the ceiling is 3.74 aluminium atoms per nm², or 0.106 nm per cycle. Heating a surface tends to drive off hydroxyls as water. With $m_{\max}$ held fixed, the ceiling then comes down. In the limit $h_{\max}=0$ it becomes $m_{\max}/3$, which would need every molecule to bind without a hydroxyl.

The balance can also be read backwards. A full mean layer would require

$$h=3n^{2/3}-m_{\max}=3\times10.79-7.22\approx25\ \text{nm}^{-2},$$

far more hydroxyls than the surface is taken to hold. The assumed growth of 0.10 nm needs at least $3\times3.54-7.22\approx3.4$ nm⁻², which the surface can supply.

The methyl diameter is the least certain input. Reducing it to 0.36 nm raises $m_{\max}$ to 8.91 nm⁻² and the upper ceiling to 0.168 nm per cycle. A full layer would still need 23.5 OH per nm². Within this model, and for these rough inputs, the ligands rule out a full mean layer per cycle with a wide margin. They do not rule out a sparser layer: the upper ceiling of 5.41 nm⁻² lies above the 5.1 nm⁻² of a single aluminium plane of sapphire. The conclusion could fail if precursor and oxidant met in the gas because of a poor purge, or if methyls left by another route, since growth would then no longer be limited by this balance.

## Three cycles need not close the layer

Once the fraction is known to be one third, a second error lies close by: that three cycles make a closed layer. After $k$ cycles the mean amount deposited is $k\theta$ layers, which for $k=3$ is just under one. The mean does not say where the material sits.

If each cycle filled only places still bare, the bare fraction would be $1-k\theta$ until it reached zero. After three cycles it would be 0.015.

For contrast, divide the surface into many columns. In each cycle a fraction $\theta$ of them, chosen at random and without regard to earlier cycles, grows by one unit. A bare column stays bare through one cycle with probability $1-\theta$, and through $k$ cycles with probability

$$b_k=(1-\theta)^k.$$

After three cycles $b_3=(1-0.328)^3=0.303$. Almost one third of the surface is still bare, although nearly one layer's worth of material has arrived. Part of that material sits on top of columns that were already covered. To bring the bare fraction below 1 percent requires

$$k>\frac{\ln0.01}{\ln(1-\theta)},$$

which follows from $k\ln(1-\theta)<\ln0.01$; dividing by $\ln(1-\theta)$, which is negative, reverses the inequality. The smallest whole number is 12 cycles.

The limits show what the model does. As $\theta\to1$ a single cycle covers everything. As $\theta\to0$, the number of cycles that deliver one layer's worth is $1/\theta$, and

$$\ln b_{1/\theta}=\frac{\ln(1-\theta)}{\theta}\to-1,$$

so a fraction $1/e$ remains bare. Finer steps do not by themselves make random filling orderly.

Real growth follows neither rule in general. Precursor molecules choose reactive sites, ligands shield their neighbours, and on a poorly reactive substrate the oxide may begin as islands. The two rules show that the same growth per cycle is compatible with very different coverage. Whether an ultrathin film is closed has to be measured, and cannot be read off from $\theta$.

## The numbers beside a real process

A density of 3.0 g/cm³ and a growth of 0.10 nm per cycle are roughly typical of alumina grown from trimethylaluminium near 200 °C. A rough density range of 2.8 to 3.2 g/cm³, at fixed $g$, moves the fraction from 0.321 to 0.336. A rough growth range of 0.08 to 0.12 nm, at fixed density, moves it from 0.263 to 0.394. The growth per cycle matters more here for two reasons. Its range is wider in proportion, 20 percent either way against about 7 percent, and it enters linearly, while the density enters through a cube root. Taking the low density, low growth and cubic layer together gives 0.257. The high density, high growth and body-centred layer together give 0.452. Over these ranges, with AlO₁.₅ as the unit and the three compact layers above, the fraction runs from about one quarter to a little under one half, and no combination comes near one.

Real films also break the assumptions of purity and flatness. Suppose a fraction $f$ of all atoms is hydrogen, held in a film of composition AlO$_{1.5+y/2}$H$_y$. There are $2.5+1.5y$ atoms per aluminium, so $f=y/(2.5+1.5y)$, and solving for $y$ gives $y=2.5f/(1-1.5f)$. For $f=0.05$ at unchanged density, the extra mass enlarges the volume per aluminium atom and lowers $\theta$ by 0.8 percent of its value. If roughness makes the true area 5 percent larger than the projected area, the growth per true area is $g/1.05$, and $\theta$ falls by 4.8 percent of its value. Thermal expansion, with a rough coefficient of $7\times10^{-6}$ K⁻¹ and a warming of 180 K, changes lengths by 0.13 percent. All three are small beside the factor of three at issue. Plasma processes run near room temperature can grow more per cycle and leave a less dense film with more hydrogen, so their own values of $g$ and $\rho$ should be used.

For the 10 nm film, if the starting offset $d_0$ is negligible, the number of cycles follows from the measured slope, $10/0.10=100$. Otherwise it is $(10-d_0)/0.10$ with $d_0$ in nm, so an offset of 0.5 nm either way changes it by 5 cycles. The monolayer assumption puts $t$ in place of $g$ and gives $10/0.3044\approx33$. The layer thickness is a property of the oxide, while the growth per cycle also depends on the precursor, its ligands and the state of the surface. A recipe needs the second quantity, measured on the tool and at the temperature where the film will be grown.
